\section*{Airy levels of the triangular well}

An electron pressed against an interface by a uniform electric field has discrete energies for its motion along the surface normal. This guide derives those energies, a closed approximation for them, and the mean distance of the electron from the interface. At each stop, cover the lines below and write down your prediction before you read on.

\subsection*{Premises and conventions}

The system is a model of an n-type inversion layer on Si(100). It rests on four premises.

\begin{enumerate}
\item The semiconductor fills the half-space $z>0$. An electron in one conduction valley is described by an envelope function $\Psi(x,y,z)$ with constant effective masses $m_x$, $m_y$, $m_z$ along the three axes.
\item The interface is a hard wall, so $\Psi=0$ at $z=0$.
\item The electric field in $z>0$ is uniform, has magnitude $F$ and points along $+z$. By Gauss's law this sets the net charge density inside the well to zero, so the electrons' own charge is left out.
\item There are two kinds of valley with the same band edge. They differ in the mass along the normal, with assumed values $m_z=0.916\,m_e$ (ladder A) and $m_z=0.19\,m_e$ (ladder B), where $m_e$ is the free-electron mass.
\end{enumerate}

The symbol $e$ denotes the positive elementary charge. The force on an electron is then $-eF$ along $z$, toward the wall. Energies are counted from the band edge just inside the semiconductor at $z=0$, so the potential energy is $V(z)=eFz$.

\subsection*{Step 1: Reduce the problem to one dimension}

The envelope equation is
\begin{equation}
\left[-\frac{\hbar^2}{2m_x}\frac{\partial^2}{\partial x^2}
-\frac{\hbar^2}{2m_y}\frac{\partial^2}{\partial y^2}
-\frac{\hbar^2}{2m_z}\frac{\partial^2}{\partial z^2}+eFz\right]\Psi=E_{\mathrm{tot}}\Psi .
\end{equation}

\textbf{Stop and predict.} The potential does not depend on $x$ or $y$. What form can you give to $\Psi$, and what is left to solve?

\textbf{Answer.} Plane waves solve the in-plane part. Insert $\Psi=e^{i(k_xx+k_yy)}\zeta(z)$. Each in-plane second derivative gives a factor $-k_x^2$ or $-k_y^2$, and after division by the plane wave there remains
\begin{equation}
-\frac{\hbar^2}{2m_z}\frac{d^2\zeta}{dz^2}+eFz\,\zeta=E\,\zeta,
\qquad
E=E_{\mathrm{tot}}-\frac{\hbar^2k_x^2}{2m_x}-\frac{\hbar^2k_y^2}{2m_y}.
\end{equation}
The wall requires $\zeta(0)=0$. A bound state also requires $\int_0^\infty|\zeta|^2dz=1$. Each allowed $E$ is the bottom of a subband, reached at $k_x=k_y=0$.

\subsection*{Step 2: Remove the parameters}

\textbf{Stop and predict.} The equation contains $\hbar^2/2m_z$ and $eF$. Their units are energy times length squared, and energy per length. Which combination of them is a length?

\textbf{Answer.} Dividing the first by the second leaves a length cubed. To see that its cube root is the useful scale, set $z=\ell s$ and $E=eF\ell\,\varepsilon$ with $\ell$ still free, and write $\zeta(z)=\varphi(s)$. Since $d^2/dz^2=\ell^{-2}d^2/ds^2$, division of the equation by $eF\ell$ gives
\begin{equation}
-\frac{\hbar^2}{2m_zeF\ell^3}\,\frac{d^2\varphi}{ds^2}+s\,\varphi=\varepsilon\,\varphi .
\end{equation}
The coefficient of the derivative becomes $-1$ with the choice
\begin{equation}
\ell=\left(\frac{\hbar^2}{2m_zeF}\right)^{1/3}.
\end{equation}
The unit of energy that goes with it is
\begin{equation}
eF\ell=\left(e^3F^3\,\frac{\hbar^2}{2m_zeF}\right)^{1/3}
=\left(\frac{\hbar^2e^2F^2}{2m_z}\right)^{1/3}.
\end{equation}
What remains is free of material parameters:
\begin{equation}
\frac{d^2\varphi}{ds^2}=(s-\varepsilon)\,\varphi,\qquad \varphi(0)=0,\qquad \varphi\to0\ \text{ as } s\to\infty .
\end{equation}

\textbf{Stop and predict.} Can $\varepsilon$ be zero or negative?

\textbf{Answer.} It cannot. The equation is real, so $\varphi$ can be taken real. Multiply by $\varphi$, integrate over $s>0$ and integrate the derivative term by parts. The boundary term $\varphi\varphi'$ vanishes at the wall and at infinity, which leaves
\begin{equation}
\varepsilon=\frac{\int_0^\infty\left[(\varphi')^2+s\varphi^2\right]ds}{\int_0^\infty\varphi^2\,ds}>0 .
\end{equation}

\subsection*{Step 3: Solve the scaled equation}

Shift the variable to $u=s-\varepsilon$, whose origin is the classical turning point. The equation becomes Airy's equation,
\begin{equation}
\frac{d^2\varphi}{du^2}=u\,\varphi ,
\end{equation}
with the general solution $\varphi=c_1\mathrm{Ai}(u)+c_2\mathrm{Bi}(u)$. As $u\to+\infty$, $\mathrm{Ai}$ decays to zero and $\mathrm{Bi}$ grows without bound.

\textbf{Stop and predict.} Two conditions are still unused: decay at infinity and the wall. What does each one fix?

\textbf{Answer.} Decay fixes the solution, because it forces $c_2=0$. The wall fixes the energy. At $s=0$ the argument is $u=-\varepsilon$, so
\begin{equation}
\mathrm{Ai}(-\varepsilon)=0 .
\end{equation}
Any real $\varepsilon$ that obeys this condition gives a bound state, and Step 2 showed that a bound state has $\varepsilon>0$. The real zeros of $\mathrm{Ai}$ therefore all lie on the negative axis. Call them $-a_0,-a_1,-a_2,\dots$ with $0<a_0<a_1<a_2<\dots$. Restoring the unit of energy gives the levels:
\begin{equation}
E_n=a_n\left(\frac{\hbar^2e^2F^2}{2m_z}\right)^{1/3},\qquad n=0,1,2,\dots
\end{equation}
The first three zeros are at $a_0=2.338$, $a_1=4.088$ and $a_2=5.521$.

\textbf{Stop and predict.} How many nodes does the state $n$ have inside the well?

\textbf{Answer.} The function $\mathrm{Ai}(s-a_n)$ vanishes where $s=a_n-a_k$. This point lies at $s>0$ when $k<n$, so there are $n$ nodes. All states are pieces of one and the same curve, and the wall cuts that curve at successive zeros.

\subsection*{Step 4: A closed approximation for the zeros}

For large $x$ the oscillations of $\mathrm{Ai}(-x)$ follow from its integral representation for real $x$,
\begin{equation}
\mathrm{Ai}(-x)=\frac1\pi\int_0^\infty\cos\!\left(\frac{t^3}{3}-xt\right)dt .
\end{equation}
Put $t=\sqrt{x}\,\tau$ and $\lambda=x^{3/2}$. Then
\begin{equation}
\mathrm{Ai}(-x)=\frac{\sqrt{x}}{\pi}\int_0^\infty\cos\!\left[\lambda\left(\frac{\tau^3}{3}-\tau\right)\right]d\tau .
\end{equation}

\textbf{Stop and predict.} For large $\lambda$ the cosine oscillates rapidly and its contributions cancel, except near one value of $\tau$. Which one?

\textbf{Answer.} The phase is stationary where $\tau^2-1=0$, and on the integration range this means $\tau=1$. Near this point the phase is $-\tfrac23\lambda+\lambda(\tau-1)^2$ to second order. The Fresnel integral
\begin{equation}
\int_{-\infty}^{\infty}\cos(\theta+\lambda y^2)\,dy=\sqrt{\frac{\pi}{\lambda}}\,\cos\!\left(\theta+\frac{\pi}{4}\right)
\end{equation}
then supplies the leading term. The end point $\tau=0$ contributes at most at order $1/\lambda$, which for $\lambda\to\infty$ vanishes faster than $\lambda^{-1/2}$. With $\theta=-\tfrac23\lambda$ and $\cos(\pi/4-\alpha)=\sin(\alpha+\pi/4)$ the result is
\begin{equation}
\mathrm{Ai}(-x)\simeq\frac{1}{\sqrt{\pi}\,x^{1/4}}\,\sin\!\left(\frac23x^{3/2}+\frac{\pi}{4}\right),\qquad x\to\infty .
\end{equation}
The sine keeps changing sign as $x$ grows, so the sequence of zeros, and with it the ladder of levels, is infinite.

\textbf{Stop and predict.} Set the sine to zero. Which multiple of $\pi$ belongs to the ground state?

\textbf{Answer.} The argument of the sine starts at $\pi/4$ for $x=0$ and increases with $x$, so the first multiple it meets is $\pi$. Assign the multiple $(n+1)\pi$ to the level $n$:
\begin{equation}
\frac23a_n^{3/2}+\frac{\pi}{4}\approx(n+1)\pi
\quad\Longrightarrow\quad
a_n\approx\left[\frac{3\pi}{2}\left(n+\frac34\right)\right]^{2/3}.
\end{equation}
The derivation assumed large $x$, so its use for the lowest levels has to be checked against the zeros themselves:

\begin{center}
\begin{tabular}{cccc}
$n$ & $a_n$ from $\mathrm{Ai}(-a_n)=0$ & closed formula & formula too low by (\%)\\ \hline
0 & 2.338 & 2.320 & 0.76\\
1 & 4.088 & 4.082 & 0.15\\
2 & 5.521 & 5.517 & 0.062
\end{tabular}
\end{center}

For these three levels the assignment of multiples is confirmed, and the formula lies within one percent of the zeros.

\subsection*{Step 5: The mean distance from the wall}

The classical turning point of level $n$ is at $z=E_n/(eF)=a_n\ell$.

\textbf{Stop and predict.} Is the mean distance $\langle z\rangle_n$ one half of this length, or more? Recall that a classical particle spends more time where it moves slowly.

\textbf{Answer.} It is more than one half, and two integrals give the fraction. Use $\mathrm{Ai}''=u\,\mathrm{Ai}$ to verify by differentiation that
\begin{equation}
\frac{d}{du}\left[u\,\mathrm{Ai}^2-\mathrm{Ai}'^2\right]
=\mathrm{Ai}^2+2u\,\mathrm{Ai}\,\mathrm{Ai}'-2u\,\mathrm{Ai}\,\mathrm{Ai}'=\mathrm{Ai}^2 ,
\end{equation}
\begin{equation}
\frac13\frac{d}{du}\left[\mathrm{Ai}\,\mathrm{Ai}'-u\,\mathrm{Ai}'^2+u^2\mathrm{Ai}^2\right]=u\,\mathrm{Ai}^2 .
\end{equation}
In the second line the derivative of the bracket is
\begin{equation}
\mathrm{Ai}'^2+u\,\mathrm{Ai}^2-\mathrm{Ai}'^2-2u^2\mathrm{Ai}\,\mathrm{Ai}'+2u\,\mathrm{Ai}^2+2u^2\mathrm{Ai}\,\mathrm{Ai}'=3u\,\mathrm{Ai}^2 .
\end{equation}
Integrate both lines from $u=-a_n$, the wall, to infinity. All terms vanish at the upper limit. At the lower limit $\mathrm{Ai}(-a_n)=0$, so the terms with $\mathrm{Ai}'^2$ survive:
\begin{equation}
\int_{-a_n}^{\infty}\mathrm{Ai}^2\,du=\mathrm{Ai}'(-a_n)^2,
\qquad
\int_{-a_n}^{\infty}u\,\mathrm{Ai}^2\,du=-\frac{a_n}{3}\,\mathrm{Ai}'(-a_n)^2 .
\end{equation}
The first integral also normalises the state:
\begin{equation}
\zeta_n(z)=\frac{\mathrm{Ai}(z/\ell-a_n)}{\sqrt{\ell}\,|\mathrm{Ai}'(-a_n)|} .
\end{equation}
The ratio of the two integrals is $\langle u\rangle_n=-a_n/3$. Because $z=\ell(u+a_n)$,
\begin{equation}
\langle z\rangle_n=\frac23\,a_n\ell=\frac{2E_n}{3eF} .
\end{equation}
The mean distance is two thirds of the distance to the turning point. The mean potential energy is $eF\langle z\rangle_n=\tfrac23E_n$, and the remaining $\tfrac13E_n$ is the mean kinetic energy along $z$.

\textbf{Stop and predict.} Can you obtain the same result without any integral, from the way $E_n$ depends on $F$?

\textbf{Answer.} The Hellmann--Feynman theorem does it. It applies because $\zeta_n$ is a normalised eigenstate and the position of the wall does not depend on $F$. The Hamiltonian depends on $F$ through $eFz$, so
\begin{equation}
\frac{dE_n}{dF}=\left\langle\frac{\partial H}{\partial F}\right\rangle_n=e\langle z\rangle_n .
\end{equation}
Since $E_n\propto F^{2/3}$, the left side equals $2E_n/(3F)$, and the same mean distance follows.

\subsection*{Step 6: Two ladders in one field}

Take $F=300000$ V/cm and the two assumed masses of the fourth premise.

\textbf{Stop and predict.} Which ladder starts lower, and which one keeps its electrons closer to the wall?

\textbf{Answer.} Ladder A does both. At fixed $F$ the levels scale as $E_n\propto m_z^{-1/3}$, and $\langle z\rangle_n$ is proportional to $E_n$. Every level of B therefore lies higher than the level of A with the same $n$ by the factor
\begin{equation}
r=\left(\frac{m_z^{\mathrm{A}}}{m_z^{\mathrm{B}}}\right)^{1/3}=1.689,
\end{equation}
and the mean distances differ by the same factor.

\textbf{Stop and predict.} Does the lowest level of B lie above or below the second level of A?

\textbf{Answer.} In units of the energy scale of A, the lowest level of B is at $r\,a_0$ and the second level of A is at $a_1$. The order is decided by comparing $r$ with $a_1/a_0=1.748$. Since $r$ is smaller, the lowest level of B lies below. This comparison does not contain $F$, so within the model the order is the same at every field.

The scales are $\ell=1.12$ nm and $eF\ell=33.5$ meV for ladder A, and $\ell=1.88$ nm and $eF\ell=56.5$ meV for ladder B. Multiplication by the zeros $a_n$ gives the levels, and $2E_n/(3eF)$ gives the mean distances:

\begin{center}
\begin{tabular}{ccccc}
$n$ & $E_n$, A (meV) & $\langle z\rangle_n$, A (nm) & $E_n$, B (meV) & $\langle z\rangle_n$, B (nm)\\ \hline
0 & 78.2 & 1.74 & 132.1 & 2.94\\
1 & 136.8 & 3.04 & 231.0 & 5.13\\
2 & 184.7 & 4.10 & 312.0 & 6.93
\end{tabular}
\end{center}

The three lowest subband bottoms of the model are, in ascending order, $n=0$ of A, $n=0$ of B and $n=1$ of A. The first two are separated by 53.9 meV, and the next two by 4.6 meV.